# Can X-ray reflectivity distinguish one-third from two-thirds density films?: test program

```python
# Result under test: in the kinematic (Born) approximation, films of equal
# thickness d with 1/3 and 2/3 of the substrate's scattering density have
# the same X-ray reflectivity,
#   R = (qc/q)^4/16 * [1 - (8/9) sin^2(q d/2)],  qc^2 = 16 pi r_e rho_s,
# for sharp interfaces and real densities. q: vacuum momentum transfer,
# r_e = e^2/(m c^2) (Gaussian): classical electron radius, rho_s: substrate
# electron density, f: film density / rho_s. Lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

r_e = const.physical_constants["classical electron radius"][0] * 1e9
mass_density = 7.2      # g/cm^3, chromium, rough
atomic_weight = 52.0    # g/mol, chromium, rounded
atomic_number = 24
rho_s = mass_density * const.N_A / atomic_weight * atomic_number * 1e-21
d = 5.0                 # film thickness, nm
photon_keV = 17.0
wavelength = const.h * const.c / (photon_keV * 1e3 * const.e) * 1e9
qc2 = 16 * np.pi * r_e * rho_s
LIGHT, HEAVY = 1 / 3, 2 / 3
nodes, weights = np.polynomial.legendre.leggauss(1000)


def smooth_step(z, sigma):
    if sigma == 0:
        return np.heaviside(z, 0.5)
    return 0.5 * erfc(-z / (sigma * np.sqrt(2)))


def born_integral(q, steps, places, sigmas):
    """-i q * integral of rho/rho_s exp(iqz), by quadrature of the density.
    The substrate fades out slowly at depth 110 nm, which reflects nothing."""
    q = np.atleast_1d(q)
    total = np.zeros(len(q), complex)
    cuts = [-4.0] + list(places) + [200.0]
    for low, high in zip(cuts[:-1], cuts[1:]):
        z = 0.5 * (high + low) + 0.5 * (high - low) * nodes
        density = sum(s * smooth_step(z - p, w)
                      for s, p, w in zip(steps, places, sigmas))
        density = density * 0.5 * erfc((z - 110) / (12 * np.sqrt(2)))
        total += np.exp(1j * np.outer(q, z)) @ (
            density * weights * 0.5 * (high - low))
    return -1j * q * total


def step_sum(q, steps, places, sigmas):
    """Closed form: one phase and one roughness factor for each step."""
    return sum(s * np.exp(1j * q * p - 0.5 * (q * w) ** 2)
               for s, p, w in zip(steps, places, sigmas))


def exact_reflectivity(q, f, scale=1.0):
    """Solve continuity of the wave and its slope at both interfaces."""
    result = []
    potential = 4 * np.pi * r_e * rho_s * scale
    for k0 in np.atleast_1d(q) / 2:
        k1 = np.sqrt(k0**2 - potential * f + 0j)
        k2 = np.sqrt(k0**2 - potential + 0j)
        fwd, back = np.exp(1j * k1 * d), np.exp(-1j * k1 * d)
        matrix = np.array([[1, -1, -1, 0],
                           [-k0, -k1, k1, 0],
                           [0, fwd, back, -1],
                           [0, k1 * fwd, -k1 * back, -k2]])
        answer = np.linalg.solve(matrix, np.array([-1, -k0, 0, 0], complex))
        result.append(abs(answer[0]) ** 2)
    return np.array(result)


def interference(q, f):
    return 1 - 4 * f * (1 - f) * np.sin(q * d / 2) ** 2


def leading_split(q, scale=1.0):
    """First-order (R_light - R_heavy) / bare-substrate Born reflectivity."""
    phi = q * d
    return (scale * qc2 / q**2 * 2 / 27
            * (2 * (1 - np.cos(phi)) - phi * np.sin(phi)))


q = np.linspace(1.2, 4.0, 141)
places, sharp = [0.0, d], [0.0, 0.0]

# Born integral from the density against the closed interference factor.
born = {f: born_integral(q, [f, 1 - f], places, sharp)
        for f in (LIGHT, HEAVY, 0.5)}
for f, amplitude in born.items():
    assert np.allclose(abs(amplitude) ** 2, interference(q, f), atol=1e-9)
twin_error = np.max(abs(abs(born[LIGHT]) ** 2 - abs(born[HEAVY]) ** 2))
assert twin_error < 1e-9
assert np.max(abs(abs(born[LIGHT]) ** 2 - abs(born[0.5]) ** 2)) > 0.05
# The two amplitudes are conjugates up to a phase, yet they are not equal.
assert np.allclose(born[HEAVY], np.exp(1j * q * d) * born[LIGHT].conj(),
                   atol=1e-9)
assert np.max(abs(born[HEAVY] - born[LIGHT])) > 0.5


# Search for the partner of the one-third film without using the formula.
def mismatch(f):
    trial = born_integral(2.2, [f, 1 - f], places, sharp)[0]
    target = born_integral(2.2, [LIGHT, 1 - LIGHT], places, sharp)[0]
    return abs(trial) ** 2 - abs(target) ** 2


partner = brentq(mismatch, 0.5, 1.0)
assert abs(partner - HEAVY) < 1e-7

# Roughness: equal widths keep the identity, unequal widths break it.
sigma_top, sigma_buried = 0.2, 0.4   # nm, rough typical values
rough = {}
for label, widths in (("equal", [0.3, 0.3]),
                      ("unequal", [sigma_top, sigma_buried])):
    pair = []
    for f in (LIGHT, HEAVY):
        numeric = born_integral(q, [f, 1 - f], places, widths)
        assert np.allclose(numeric, step_sum(q, [f, 1 - f], places, widths),
                           atol=1e-8)
        pair.append(abs(numeric) ** 2)
    rough[label] = pair
assert np.allclose(*rough["equal"], atol=1e-8)
assert not np.allclose(*rough["unequal"], atol=1e-2)

# Absorption: lossless films on an absorbing substrate, then proportional.
kappa = 0.03   # imaginary / real scattering density of Cr at 17 keV, rough
lossy = [abs(born_integral(q, [f, 1 - f - 1j * kappa], places, sharp)) ** 2
         for f in (LIGHT, HEAVY)]
assert np.allclose(lossy[0] - lossy[1], -2 / 3 * kappa * np.sin(q * d),
                   atol=1e-8)
proportional = [abs(born_integral(q, [f * (1 - 1j * kappa),
                (1 - f) * (1 - 1j * kappa)], places, sharp)) ** 2
                for f in (LIGHT, HEAVY)]
assert np.allclose(*proportional, atol=1e-8)

# Exact waves: Born limit, and the leading difference with its error order.
split_errors, born_errors = [], []
for scale in (0.02, 0.01):
    unit = (scale * qc2 / q**2) ** 2 / 16
    light = exact_reflectivity(q, LIGHT, scale) / unit
    heavy = exact_reflectivity(q, HEAVY, scale) / unit
    born_errors.append(np.max(abs(light - interference(q, LIGHT))))
    split_errors.append(np.max(abs(light - heavy - leading_split(q, scale))))
assert 1.8 < born_errors[0] / born_errors[1] < 2.2
assert 3.6 < split_errors[0] / split_errors[1] < 4.4

# A native oxide between film and metal (rough thickness and density).
oxide_nm, oxide_fraction = 1.0, 0.74
oxide = []
for f in (LIGHT, HEAVY):
    steps = [f, oxide_fraction - f, 1 - oxide_fraction]
    spots = [0.0, d, d + oxide_nm]
    numeric = born_integral(q, steps, spots, [0.0] * 3)
    assert np.allclose(numeric, step_sum(q, steps, spots, [0.0] * 3),
                       atol=1e-8)
    oxide.append(abs(numeric) ** 2)

exact_pair = [exact_reflectivity(q, f) for f in (LIGHT, HEAVY)]


def report_separation(label, pair):
    log_ratio = np.log(pair[0] / pair[1])
    i = np.argmax(abs(log_ratio))
    print(f"{label}: largest factor {np.exp(abs(log_ratio[i])):.3f}"
          f" at q = {q[i]:.2f} nm^-1,"
          f" R(1/3)/R(2/3) = {np.exp(log_ratio[i]):.3f}")


print(f"Cr mass density (rough): {mass_density:.1f} g/cm^3")
print(f"Cr atomic weight {atomic_weight:.0f} g/mol, Z = {atomic_number}")
print(f"classical electron radius: {r_e:.4e} nm")
print(f"substrate electron density: {rho_s:.0f} nm^-3")
print(f"film densities: {LIGHT*rho_s:.0f} and {HEAVY*rho_s:.0f} nm^-3")
print(f"film thickness: {d:.1f} nm")
print(f"photon energy: {photon_keV:.1f} keV, wavelength {wavelength:.5f} nm")
print(f"substrate critical q: {np.sqrt(qc2):.4f} nm^-1")
print(f"fringe period in q: {2*np.pi/d:.4f} nm^-1")
print(f"partner of f = 1/3 found by search: {partner:.6f}")
print(f"largest Born difference of |F|^2 (quadrature): {twin_error:.1e}")
print("Selected points (q in nm^-1, grazing angle in degrees, R pure number)")
for point in (3 * np.pi / d, 2.2, 4 * np.pi / d, 3.5):
    angle = np.degrees(np.arcsin(point * wavelength / (4 * np.pi)))
    unit = (qc2 / point**2) ** 2 / 16
    light = exact_reflectivity(point, LIGHT)[0]
    heavy = exact_reflectivity(point, HEAVY)[0]
    print(f"q = {point:.4f}, angle = {angle:.4f},"
          f" |F|^2 = {interference(point, LIGHT):.4f},"
          f" kinematic R = {unit*interference(point, LIGHT):.4e}")
    print(f"   exact R(1/3) = {light:.4e}, exact R(2/3) = {heavy:.4e}")
    print(f"   (difference)/(bare Born R): exact {(light-heavy)/unit:+.4f},"
          f" leading formula {leading_split(point):+.4f}")
print(f"Separation of the two curves, q from {q[0]:.1f} to {q[-1]:.1f} nm^-1")
report_separation("refraction and multiple scattering", exact_pair)
print(f"substrate absorption ratio kappa (rough): {kappa:.2f}")
report_separation("substrate absorption", lossy)
print(f"roughness top/buried (rough): {sigma_top:.1f}/{sigma_buried:.1f} nm")
report_separation("unequal roughness", rough["unequal"])
print(f"native oxide (rough): {oxide_nm:.1f} nm, density fraction"
      f" {oxide_fraction:.2f} of Cr")
report_separation("native oxide", oxide)
q_low = 3 * np.pi / d
k_film = np.sqrt(q_low**2 / 4 - qc2 / 4 * HEAVY * (1 - 1j * kappa))
loss = 1 - np.exp(-4 * k_film.imag * d)
print(f"round-trip loss in 2/3 film if it had the same kappa,"
      f" q = {q_low:.4f} nm^-1: {100*loss:.2f} %")
print("tests ok")
```

Printed output:

```
Cr mass density (rough): 7.2 g/cm^3
Cr atomic weight 52 g/mol, Z = 24
classical electron radius: 2.8179e-06 nm
substrate electron density: 2001 nm^-3
film densities: 667 and 1334 nm^-3
film thickness: 5.0 nm
photon energy: 17.0 keV, wavelength 0.07293 nm
substrate critical q: 0.5324 nm^-1
fringe period in q: 1.2566 nm^-1
partner of f = 1/3 found by search: 0.666667
largest Born difference of |F|^2 (quadrature): 2.2e-11
Selected points (q in nm^-1, grazing angle in degrees, R pure number)
q = 1.8850, angle = 0.6268, |F|^2 = 0.1111, kinematic R = 4.4200e-05
   exact R(1/3) = 5.4923e-05, exact R(2/3) = 4.9031e-05
   (difference)/(bare Born R): exact +0.0148, leading formula +0.0236
q = 2.2000, angle = 0.7316, |F|^2 = 0.5575, kinematic R = 1.1952e-04
   exact R(1/3) = 1.1715e-04, exact R(2/3) = 1.0392e-04
   (difference)/(bare Born R): exact +0.0617, leading formula +0.0564
q = 2.5133, angle = 0.8358, |F|^2 = 1.0000, kinematic R = 1.2587e-04
   exact R(1/3) = 1.3149e-04, exact R(2/3) = 1.3069e-04
   (difference)/(bare Born R): exact +0.0063, leading formula +0.0000
q = 3.5000, angle = 1.1639, |F|^2 = 0.6531, kinematic R = 2.1856e-05
   exact R(1/3) = 2.1411e-05, exact R(2/3) = 2.0281e-05
   (difference)/(bare Born R): exact +0.0338, leading formula +0.0319
Separation of the two curves, q from 1.2 to 4.0 nm^-1
refraction and multiple scattering: largest factor 1.333 at q = 1.98 nm^-1, R(1/3)/R(2/3) = 1.333
substrate absorption ratio kappa (rough): 0.03
substrate absorption: largest factor 1.068 at q = 2.02 nm^-1, R(1/3)/R(2/3) = 1.068
roughness top/buried (rough): 0.2/0.4 nm
unequal roughness: largest factor 181.967 at q = 3.14 nm^-1, R(1/3)/R(2/3) = 0.005
native oxide (rough): 1.0 nm, density fraction 0.74 of Cr
native oxide: largest factor 27.013 at q = 1.78 nm^-1, R(1/3)/R(2/3) = 0.037
round-trip loss in 2/3 film if it had the same kappa, q = 1.8850 nm^-1: 1.53 %
tests ok
```
